# Cluster sums from products of neighbour sums, and their self-interactions: test program

```python
"""
Result under test: a product of neighbour sums A_v = sum_j phi_v(r_j) equals the
sum over DISTINCT neighbours plus lower-body terms with repeated neighbours:
    prod_k A_k = sum over set partitions of S[merged functions],
    S = sum over partitions prod_B (-1)^(|B|-1) (|B|-1)! A_B,
where A_B = sum_j prod_{k in B} phi_k(r_j), S = sum over distinct neighbour tuples.
Application: three-body energy of Stillinger-Weber silicon from neighbour sums
T0 = sum g, T1 = sum g n, T2 = sum g n n (g radial weight, n unit bond vector).
Lengths in nm, energies in eV.
"""
import itertools
import math
import time
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.special import lpmv, eval_legendre
from sympy.physics.wigner import gaunt

rng = np.random.default_rng(7)


def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def sph(l, m, u):
    """Complex spherical harmonic with Condon-Shortley phase at unit vectors u."""
    k = abs(m)
    norm = math.sqrt((2*l + 1) / (4*math.pi) * math.factorial(l - k) / math.factorial(l + k))
    val = norm * lpmv(k, l, u[:, 2]) * np.exp(1j * k * np.arctan2(u[:, 1], u[:, 0]))
    return (-1)**k * val.conj() if m < 0 else val


def phi(n, l, m, x, u):
    """One-particle function; x is distance divided by cutoff."""
    return (1 - x)**2 * x**n * sph(l, m, u)


def set_partitions(items):
    if not items:
        yield []
        return
    first, rest = items[0], items[1:]
    for part in set_partitions(rest):
        yield [[first]] + part
        for i in range(len(part)):
            yield part[:i] + [[first] + part[i]] + part[i+1:]


def distinct_sum(F):
    """Explicit sum over ordered tuples of different neighbours; F[factor, neighbour]."""
    N, M = F.shape
    return sum(math.prod(F[k, t[k]] for k in range(N))
               for t in itertools.permutations(range(M), N))


def distinct_from_sums(F):
    """Same quantity from one-neighbour sums only."""
    total = 0
    for part in set_partitions(list(range(len(F)))):
        term = 1
        for B in part:
            term = term * (-1)**(len(B)-1) * math.factorial(len(B)-1) * F[B].prod(axis=0).sum()
        total = total + term
    return total


# ---------- partition identities against explicit tuple sums ----------
labels = [(0, 1, 0), (1, 2, 1), (2, 1, -1), (0, 2, -2)]
x7, u7 = rng.uniform(0.3, 0.9, 7), random_directions(7)
F_all = np.array([phi(*v, x7, u7) for v in labels])
print("Partition identity, 7 random neighbours (dimensionless)")
for N in (2, 3, 4):
    F = F_all[:N]
    scale = np.prod(np.abs(F).sum(axis=1))
    P, S = np.prod(F.sum(axis=1)), distinct_sum(F)
    parts = list(set_partitions(list(range(N))))
    rebuilt = sum(distinct_sum(np.array([F[B].prod(axis=0) for B in p])) for p in parts)
    assert abs(P - rebuilt) < 1e-12 * scale
    assert abs(S - distinct_from_sums(F)) < 1e-12 * scale
    assert abs(P - S) > 1e-6 * scale
    print(f" N={N}: partitions {len(parts)}, |P|={abs(P):.3e}, |S|={abs(S):.3e}, |P-S|={abs(P-S):.3e}")

small = np.array([[1, 2, 3]] * 3)
s1, s2, s3 = (int((small[0]**p).sum()) for p in (1, 2, 3))
assert distinct_sum(small) == s1**3 - 3*s1*s2 + 2*s3
print(f" values 1,2,3: A1={s1}, A2={s2}, A3={s3}, A1^3={s1**3}, S={distinct_sum(small)}")

# ---------- body order of the self-interaction by mixed differences ----------
F = F_all[:3]
diff_P = diff_self = 0
for size in range(4):
    for extra in itertools.combinations((4, 5, 6), size):
        G = F[:, [0, 1, 2, 3] + list(extra)]
        p_val = np.prod(G.sum(axis=1))
        diff_P += (-1)**(3 - size) * p_val
        diff_self += (-1)**(3 - size) * (p_val - distinct_sum(G))
scale = np.prod(np.abs(F).sum(axis=1))
assert abs(diff_self) < 1e-12 * scale
assert abs(diff_P - distinct_sum(F[:, 4:])) < 1e-12 * scale and abs(diff_P) > 1e-6 * scale
print(f" third mixed difference: of P {abs(diff_P):.2e}, of P-S {abs(diff_self):.1e}")

# ---------- closure of the one-particle basis under products ----------
(n1, l1, m1), (n2, l2, m2) = labels[1], labels[2]
xs, us = rng.uniform(0, 1, 600), random_directions(600)
target = phi(n1, l1, m1, xs, us) * phi(n2, l2, m2, xs, us)
mt = m1 + m2
closed = np.zeros(600, complex)
for L in range(max(abs(l1 - l2), abs(mt)), l1 + l2 + 1):
    c = (-1)**mt * float(gaunt(l1, l2, L, m1, m2, -mt))
    for shift, b in enumerate((1, -2, 1)):
        closed += c * b * phi(n1 + n2 + shift, L, mt, xs, us)
assert np.max(np.abs(closed - target)) < 1e-12


def span_residual(nmax, lmax):
    basis = np.array([phi(n, l, m, xs, us) for n in range(nmax + 1)
                      for l in range(lmax + 1) for m in range(-l, l + 1)]).T
    coef = np.linalg.lstsq(basis, target, rcond=None)[0]
    return np.linalg.norm(basis @ coef - target) / np.linalg.norm(target)


res_small, res_big = span_residual(2, 2), span_residual(n1 + n2 + 2, l1 + l2)
assert res_big < 1e-8 and res_small > 1e-2
print(f"Product function outside basis n<=2,l<=2: relative residual {res_small:.3f}")
print(f" in basis n<={n1+n2+2},l<={l1+l2}: {res_big:.1e}")

# ---------- angular kernel that is not a finite sum of products ----------
kappa = 4.0
nodes, wts = np.polynomial.legendre.leggauss(60)
w20, u20 = rng.uniform(0.2, 1.0, 20), random_directions(20)
exact_pairs = sum(w20[j]*w20[k]*math.exp(kappa*(u20[j] @ u20[k] - 1))
                  for j, k in itertools.combinations(range(20), 2))
print("Kernel exp(4(cos-1)), 20 neighbours: relative error of pair sum")
for lmax in (2, 4, 8, 12):
    raw = kernel_at_one = 0.0
    for l in range(lmax + 1):
        b = (2*l+1)/2 * np.sum(wts*np.exp(kappa*(nodes-1))*eval_legendre(l, nodes))
        raw += b*4*math.pi/(2*l+1)*sum(abs(np.sum(w20*sph(l, m, u20)))**2 for m in range(-l, l+1))
        kernel_at_one += b
    err = (0.5*(raw - kernel_at_one*np.sum(w20**2)) - exact_pairs)/exact_pairs
    err_mixed = (0.5*(raw - np.sum(w20**2)) - exact_pairs)/exact_pairs
    print(f" lmax={lmax}: truncated diagonal {err:.1e}, full diagonal {err_mixed:.1e}")
assert abs(err) < 1e-5

# ---------- Stillinger-Weber silicon ----------
EPS = 50 * 1000 * sc.calorie / sc.N_A / sc.e      # published 50 kcal/mol, in eV
SIG, LAM, GAM, RED_CUT = 0.20951, 21.0, 1.20, 1.80
PA, PB = 7.049556277, 0.6022245584
RC = RED_CUT * SIG
MASS = 28.085 * sc.atomic_mass
A0 = 4/math.sqrt(3) * 2**(1/6) * SIG


def pair_potential(s):
    return EPS*PA*(PB*(SIG/s)**4 - 1)*np.exp(SIG/(s - RC))


def crystal(n, a=A0):
    """Integer sites in units a/4, positions, box length."""
    fcc = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])
    base = np.vstack([fcc, fcc + 1])
    cells = 4*np.array(list(itertools.product(range(n), repeat=3)))
    z = (cells[:, None] + base[None]).reshape(-1, 3)
    return z, z*a/4, n*a


def density_energy(X, L):
    """Pair energy, raw product energy, self-interaction, gradient of the true total."""
    n = len(X)
    d = X[None] - X[:, None]
    d -= L*np.round(d/L)
    r2 = np.einsum('ijk,ijk->ij', d, d)
    i, j = np.nonzero((r2 > 1e-12) & (r2 < (RC*(1 - 1e-6))**2))
    s = np.sqrt(r2[i, j])
    u = d[i, j]/s[:, None]
    g = np.exp(GAM*SIG/(s - RC))
    dg = -GAM*SIG/(s - RC)**2*g
    T0 = np.bincount(i, g, n)
    T1 = np.stack([np.bincount(i, g*u[:, a], n) for a in range(3)], axis=1)
    T2 = np.stack([np.bincount(i, g*u[:, a]*u[:, b], n)
                   for a in range(3) for b in range(3)], axis=1).reshape(n, 3, 3)
    raw = 0.5*EPS*LAM*((T2**2).sum() + 2/3*(T1**2).sum() + (T0**2).sum()/9)
    self_part = 0.5*EPS*LAM*16/9*np.sum(g**2)
    pair = 0.5*np.sum(pair_potential(s))
    t1, t2u = T1[i], np.einsum('eab,eb->ea', T2[i], u)
    ut2u, ut1 = np.sum(u*t2u, axis=1), np.sum(u*t1, axis=1)
    radial = EPS*LAM*dg*(ut2u + 2/3*ut1 + T0[i]/9 - 16/9*g)
    radial += 0.5*EPS*PA*np.exp(SIG/(s - RC))*(
        -4*PB*(SIG/s)**5/SIG - (PB*(SIG/s)**4 - 1)*SIG/(s - RC)**2)
    side = 2*(t2u - u*ut2u[:, None]) + 2/3*(t1 - u*ut1[:, None])
    w = radial[:, None]*u + EPS*LAM*(g/s)[:, None]*side
    grad = np.stack([np.bincount(j, w[:, a], n) - np.bincount(i, w[:, a], n)
                     for a in range(3)], axis=1)
    return pair, raw, self_part, grad


def direct_energy(X, L):
    """Pair and three-body energy by explicit loops over distinct neighbours."""
    pair = three = 0.0
    for i in range(len(X)):
        d = X - X[i]
        d -= L*np.round(d/L)
        r = np.linalg.norm(d, axis=1)
        near = [k for k in range(len(X)) if k != i and r[k] < RC*(1 - 1e-6)]
        for k in near:
            pair += 0.5*float(pair_potential(r[k]))
        for j, k in itertools.combinations(near, 2):
            cosine = float(d[j] @ d[k])/(r[j]*r[k])
            three += EPS*LAM*math.exp(GAM*SIG/(r[j]-RC) + GAM*SIG/(r[k]-RC))*(cosine + 1/3)**2
    return pair, three


z64, X64, L64 = crystal(2)
X_dis = X64 + rng.normal(scale=0.015, size=X64.shape)
pair, raw, self_part, grad = density_energy(X_dis, L64)
pair_d, three_d = direct_energy(X_dis, L64)
assert abs(pair - pair_d) < 1e-9 and abs(raw - self_part - three_d) < 1e-9*raw
for atom, comp in ((0, 0), (13, 1), (40, 2)):
    h = 1e-5
    up, dn = X_dis.copy(), X_dis.copy()
    up[atom, comp] += h
    dn[atom, comp] -= h
    fd = (sum(direct_energy(up, L64)) - sum(direct_energy(dn, L64)))/(2*h)
    assert abs(fd - grad[atom, comp]) < 1e-4*max(1, abs(fd))
# spherical-harmonic form for one atom of the disordered cell
d = X_dis[1:] - X_dis[0]
d -= L64*np.round(d/L64)
r = np.linalg.norm(d, axis=1)
d, r = d[r < RC*(1 - 1e-6)], r[r < RC*(1 - 1e-6)]
u, g = d/r[:, None], np.exp(GAM*SIG/(r - RC))
harmonic_form = sum(b*4*math.pi/(2*l+1)*sum(abs(np.sum(g*sph(l, m, u)))**2 for m in range(-l, l+1))
                    for l, b in enumerate((4/9, 2/3, 2/3)))
explicit = sum(g[j]*g[k]*(u[j] @ u[k] + 1/3)**2 for j in range(len(g)) for k in range(len(g)))
assert abs(harmonic_form - explicit) < 1e-11
print(f"Disordered Si64 (0.015 nm): raw {raw:.4f}, self {self_part:.4f}, true {three_d:.4f} eV")

# ---------- perfect crystal ----------
pair, raw, self_part, grad = density_energy(X64, L64)
E0 = (pair + raw - self_part)/64
assert abs(direct_energy(X64, L64)[1]) < 1e-10 and abs(raw - self_part) < 1e-9
assert abs(E0 + 2*EPS) < 1e-5 and np.max(np.abs(grad)) < 1e-8


def lattice_energy(a, keep_self):
    _, X, L = crystal(2, a)
    p, q, s, _ = density_energy(X, L)
    return (p + q - (0 if keep_self else s))/64


good = minimize_scalar(lattice_energy, bounds=(0.50, 0.65), args=(False,), method='bounded',
                       options={'xatol': 1e-8})
bad = minimize_scalar(lattice_energy, bounds=(0.54, 0.80), args=(True,), method='bounded',
                      options={'xatol': 1e-8})
assert abs(good.x - A0) < 1e-5 and bad.x > good.x
h = 1e-5
slope = sum(sg*(lattice_energy(A0 + sg*h, True) - lattice_energy(A0 + sg*h, False))
            for sg in (1, -1))/(2*h)
pressure = -slope/(3*A0**2/8)*sc.e*1e27/1e9
bond = A0*math.sqrt(3)/4
g_bond = math.exp(GAM*SIG/(bond - RC))
print(f"SW inputs: eps={EPS:.4f} eV, sigma={SIG} nm, lambda={LAM}, gamma={GAM}, a={RED_CUT}")
print(f" pair A={PA}, B={PB}; cutoff {RC:.4f} nm")
print(f"Bond {bond:.4f} nm, second neighbour {A0/math.sqrt(2):.4f} nm, g(bond)={g_bond:.4f}")
print(f"Perfect Si: raw product {raw/64:.4f}, self part {self_part/64:.4f} eV/atom")
print(f" true three-body {direct_energy(X64, L64)[1]/64:.1e}, total {E0:.4f} eV/atom")
print(f" total with self part left in {E0 + self_part/64:.4f} eV/atom")
print(f" spurious pressure {pressure:.1f} GPa")
print(f" pair potential at bond {pair_potential(bond):.4f} eV,"
      f" after absorption {pair_potential(bond) - 16/9*EPS*LAM*g_bond**2:.4f} eV")
print(f"Lattice constant: correct {good.x:.4f} nm, self part left in {bad.x:.4f} nm")
print(f" energy at that wrong minimum {bad.fun:.4f} eV/atom, expansion {100*(bad.x/good.x-1):.1f} %")

# ---------- harmonic thermal ensembles from the potential's own force constants ----------
TEMP = 300.0
KT = sc.k*TEMP/sc.e


def modes(n):
    z, X, L = crystal(n)
    N = len(X)
    lut = np.full((4*n,)*3, -1)
    lut[tuple(z.T)] = np.arange(N)
    refs = (lut[0, 0, 0], lut[1, 1, 1])
    rows = np.zeros((2, 3, N, 3))
    step = 1e-4
    for b in range(2):
        for c in range(3):
            for sg in (1, -1):
                Y = X.copy()
                Y[refs[b], c] += sg*step
                rows[b, c] += sg*density_energy(Y, L)[3]/(2*step)
    H = np.zeros((N, 3, N, 3))
    for p in range(N):
        b = z[p, 0] % 2
        source = lut[tuple(((z - z[p] + z[refs[b]]) % (4*n)).T)]
        H[p] = rows[b][:, source, :]
    H = H.reshape(3*N, 3*N)
    H = 0.5*(H + H.T)
    k, V = np.linalg.eigh(H)
    assert np.max(np.abs(k[:3])) < 1e-4*k[-1] and k[3] > 1e-3*k[-1]
    e = np.zeros((N, 3))
    e[:, 0] = np.where(z[:, 0] % 2 == 0, 1, -1)/math.sqrt(N)
    k_opt = e.ravel() @ H @ e.ravel()
    f_opt = math.sqrt(k_opt*sc.e*1e18/MASS)/(2*math.pi)/1e12
    return X, L, k[3:], V[:, 3:], f_opt


def variances(k, quantum):
    if not quantum:
        return KT/k
    omega = np.sqrt(k*sc.e*1e18/MASS)
    return sc.hbar/(2*MASS*omega)/np.tanh(sc.hbar*omega/(2*sc.k*TEMP))*1e18


def thermal(cell, quantum, samples):
    X, L, k, V, _ = cell
    gen = np.random.default_rng(11)
    amp = np.sqrt(variances(k, quantum))
    out = []
    for _ in range(samples):
        q = amp*gen.normal(size=len(k))
        p, raw_e, self_e, _ = density_energy(X + (V @ q).reshape(-1, 3), L)
        anh = p + raw_e - self_e - E0*len(X) - 0.5*np.sum(k*q*q)
        out.append((raw_e - self_e, self_e, anh))
    out = 1000*np.array(out)/len(X)
    return out.mean(axis=0), out.std(axis=0, ddof=1)/math.sqrt(samples)


cell64, cell216 = modes(2), modes(3)
c64, e64 = thermal(cell64, False, 500)
c216, e216 = thermal(cell216, False, 150)
q216, eq216 = thermal(cell216, True, 150)
rms = [math.sqrt(np.sum(variances(cell216[2], qm))/(3*216)) for qm in (False, True)]
assert abs(c216[0]/c64[0] - 1) < 0.05 and q216[0] > c216[0] and rms[1] > rms[0]
assert abs(cell64[4] - cell216[4]) < 1e-4
print(f"Thermal Si at {TEMP:.0f} K, harmonic sampling (meV/atom)")
print(f" 64 atoms: true three-body {c64[0]:.2f} +- {e64[0]:.2f}")
print(f" 216 atoms: true three-body {c216[0]:.2f} +- {e216[0]:.2f}, cell shift {c216[0]-c64[0]:.2f}")
print(f" 216 atoms: self part {c216[1]:.1f} +- {e216[1]:.1f}")
print(f" quantum nuclei: true three-body {q216[0]:.2f} +- {eq216[0]:.2f}")
print(f" mean anharmonic energy, classical {c216[2]:.2f} +- {e216[2]:.2f}")
print(f" rms displacement per axis in the larger cell: classical {rms[0]:.5f}, quantum {rms[1]:.5f} nm")
F_ROUGH = 16.0      # rough measured zone-centre optical frequency of silicon, THz
print(f" zone-centre optical mode {cell216[4]:.2f} THz; rough measured {F_ROUGH:.0f} THz;"
      f" excess {100*(cell216[4]/F_ROUGH-1):.0f} %")


# ---------- measured run time against neighbour number ----------
def loop_pairs(g, u):
    total = 0.0
    for j in range(len(g)):
        gj = g[j]
        x, y, z = u[j]
        for k in range(j):
            p = u[k]
            c = x*p[0] + y*p[1] + z*p[2] + 1/3
            total += gj*g[k]*c*c
    return total


def loop_density(g, u):
    a = ax = ay = az = xx = yy = zz = xy = xz = yz = sq = 0.0
    for w, (x, y, z) in zip(g, u):
        wx, wy, wz = w*x, w*y, w*z
        a += w
        ax += wx
        ay += wy
        az += wz
        xx += wx*x
        yy += wy*y
        zz += wz*z
        xy += wx*y
        xz += wx*z
        yz += wy*z
        sq += w*w
    return 0.5*(xx*xx + yy*yy + zz*zz + 2*(xy*xy + xz*xz + yz*yz)
                + 2/3*(ax*ax + ay*ay + az*az) + a*a/9 - 16/9*sq)


def best_time(func, M, inner=1):
    g, u = rng.uniform(0.1, 1, M).tolist(), random_directions(M).tolist()
    best = math.inf
    for _ in range(7):
        start = time.perf_counter()
        for _ in range(inner):
            func(g, u)
        best = min(best, (time.perf_counter() - start)/inner)
    return best*1e6


g, u = rng.uniform(0.1, 1, 150).tolist(), random_directions(150).tolist()
assert abs(loop_pairs(g, u)/loop_density(g, u) - 1) < 1e-10
p_direct = math.log(best_time(loop_pairs, 800)/best_time(loop_pairs, 200), 4)
p_density = math.log(best_time(loop_density, 16000)/best_time(loop_density, 4000), 4)
# wide bands because wall-clock times on a shared core carry noise
assert 1.7 < p_direct < 2.3 and 0.75 < p_density < 1.25
_, X_big, L_big = crystal(3)
d = X_big - X_big[0]
d -= L_big*np.round(d/L_big)
M_wide = int(np.sum(np.linalg.norm(d, axis=1) < 0.6)) - 1
print(f"Run-time exponent in M: pair loop {p_direct:.2f}, neighbour sums {p_density:.2f}")
for M in (4, M_wide):
    print(f" M={M}: {math.comb(M, 2)} pairs, {math.comb(M, 3)} triples; pair loop"
          f" {best_time(loop_pairs, M, 200):.1f} us, sums {best_time(loop_density, M, 200):.1f} us")
print(f" (M={M_wide} is the Si neighbour count within 0.6 nm)")
print("all good")
```

Printed output:

```
Partition identity, 7 random neighbours (dimensionless)
 N=2: partitions 2, |P|=1.149e-02, |S|=7.510e-03, |P-S|=7.031e-03
 N=3: partitions 5, |P|=4.930e-04, |S|=2.069e-04, |P-S|=4.313e-04
 N=4: partitions 15, |P|=8.997e-05, |S|=2.001e-05, |P-S|=9.390e-05
 values 1,2,3: A1=6, A2=14, A3=36, A1^3=216, S=36
 third mixed difference: of P 8.18e-06, of P-S 2.1e-19
Product function outside basis n<=2,l<=2: relative residual 0.546
 in basis n<=5,l<=3: 1.4e-14
Kernel exp(4(cos-1)), 20 neighbours: relative error of pair sum
 lmax=2: truncated diagonal -2.4e-02, full diagonal -1.5e-01
 lmax=4: truncated diagonal 2.2e-03, full diagonal -1.9e-02
 lmax=8: truncated diagonal 1.5e-05, full diagonal -8.5e-05
 lmax=12: truncated diagonal 3.3e-08, full diagonal -6.2e-08
Disordered Si64 (0.015 nm): raw 312.0523, self 303.0771, true 8.9752 eV
SW inputs: eps=2.1682 eV, sigma=0.20951 nm, lambda=21.0, gamma=1.2, a=1.8
 pair A=7.049556277, B=0.6022245584; cutoff 0.3771 nm
Bond 0.2352 nm, second neighbour 0.3840 nm, g(bond)=0.1701
Perfect Si: raw product 4.6865, self part 4.6865 eV/atom
 true three-body 6.0e-31, total -4.3364 eV/atom
 total with self part left in 0.3501 eV/atom
 spurious pressure 73.4 GPa
 pair potential at bond -2.1682 eV, after absorption -4.5115 eV
Lattice constant: correct 0.5431 nm, self part left in 0.6407 nm
 energy at that wrong minimum -1.9614 eV/atom, expansion 18.0 %
Thermal Si at 300 K, harmonic sampling (meV/atom)
 64 atoms: true three-body 16.34 +- 0.10
 216 atoms: true three-body 16.62 +- 0.10, cell shift 0.28
 216 atoms: self part 4670.3 +- 0.2
 quantum nuclei: true three-body 19.21 +- 0.11
 mean anharmonic energy, classical -0.21 +- 0.01
 rms displacement per axis in the larger cell: classical 0.00621, quantum 0.00656 nm
 zone-centre optical mode 17.83 THz; rough measured 16 THz; excess 11 %
Run-time exponent in M: pair loop 2.06, neighbour sums 1.11
 M=4: 6 pairs, 4 triples; pair loop 1.7 us, sums 1.6 us
 M=46: 1035 pairs, 15180 triples; pair loop 147.9 us, sums 12.2 us
 (M=46 is the Si neighbour count within 0.6 nm)
all good
```
